# Overlayer matrix: area, coverage and commensurability

## Statement

Let a substrate surface have the primitive translations $\mathbf a_1,\mathbf a_2$, and let an overlayer or a reconstructed top layer have the primitive translations $\mathbf b_1,\mathbf b_2$. Write

$$\mathbf b_i=\sum_{j=1}^{2}G_{ij}\,\mathbf a_j ,\qquad i=1,2 .$$

Then the following holds.

1. **Area.** The primitive cells have the area ratio $A_b/A_a=|\det G|$.
2. **Coverage.** With $n$ units (atoms, molecules or dimers) per primitive overlayer cell, the number of units per substrate cell is $\theta=n/|\det G|$.
3. **Commensurability.** If all $G_{ij}$ are integers, every overlayer translation is a substrate translation (simple commensurate). If all $G_{ij}$ are rational but not all are integers, the two lattices share a two-dimensional coincidence lattice. If at least one $G_{ij}$ is irrational, they share no two-dimensional lattice (incommensurate).
4. **Size of the common cell.** For rational $G$ let $q$ be the least positive integer that makes $H=qG$ an integer matrix. The primitive cell of the common lattice contains
$$\nu_b=\frac{q^2}{\gcd(q,|\det H|)}\ \text{overlayer cells and}\quad \nu_a=\frac{|\det H|}{\gcd(q,|\det H|)}\ \text{substrate cells.}$$
5. **Wood notation.** The overlayer lattice has a Wood symbol if and only if it has a primitive or a centred cell whose edge vectors enclose the same angle as $\mathbf a_1$ and $\mathbf a_2$.

## Premises and conventions

- Both layers are strictly periodic in two dimensions, and each pair of vectors is linearly independent. Hence $\det G\neq0$.
- Vectors are written as rows. The matrices $A$ and $B$ have the rows $\mathbf a_1,\mathbf a_2$ and $\mathbf b_1,\mathbf b_2$, so that $B=GA$.
- The lattices are $L_a=\{\mathbf kA\}$ and $L_b=\{\mathbf mB\}$, where $\mathbf k$ and $\mathbf m$ run over all integer row vectors.
- Coverage is counted per primitive substrate cell, the $(1\times1)$ cell. If that cell holds $s$ surface atoms, the coverage per surface atom is $\theta/s$.
- Commensurability refers to translations. A rigid shift of the overlayer changes neither $L_a$ nor $L_b$, and so it does not change the class.
- The angle $\gamma$ between $\mathbf a_1$ and $\mathbf a_2$ lies between $0$ and $\pi$, and the vectors are labelled so that $\mathbf a_2$ lies counterclockwise from $\mathbf a_1$.

## Proof of the area ratio

The parallelogram spanned by $\mathbf a_1$ and $\mathbf a_2$ has the area $A_a=|a_{1x}a_{2y}-a_{1y}a_{2x}|=|\det A|$. Likewise $A_b=|\det B|$. The determinant of a product is the product of the determinants, so

$$A_b=|\det(GA)|=|\det G|\,|\det A|=|\det G|\,A_a .$$

The step uses no property of $G$ beyond $\det G\ne0$. It therefore holds for integer, rational and irrational matrices alike.

## Proof of the coverage formula

Overlayer cells tile the plane, and each holds $n$ units. Consider a disc of radius $\rho$. The cells cut by its rim lie in a strip of fixed width, so their number grows at most in proportion to $\rho$, while the disc area grows as $\rho^2$. As $\rho\to\infty$ the number of units per area therefore tends to $n/A_b$. By the same argument the number of substrate cells per area tends to $1/A_a$. Their ratio is the coverage:

$$\theta=\frac{n/A_b}{1/A_a}=n\,\frac{A_a}{A_b}=\frac{n}{|\det G|} .$$

Because the argument compares densities, it needs no common period of the two layers.

## The class does not depend on the chosen basis

Two primitive bases of one lattice are related by an integer matrix whose inverse is also an integer matrix. Both determinants are integers with product 1, so each is $\pm1$. Let $B'=UB$ and $A'=VA$ be such changes of basis. Then

$$B'=UGA=(UGV^{-1})A' ,\qquad G'=UGV^{-1}.$$

Since $U$ and $V^{-1}$ are integer matrices with determinant $\pm1$, it follows that $|\det G'|=|\det G|$. If $G$ is integer, so is $G'$; if $G$ is rational, so is $G'$. The reverse relation $G=U^{-1}G'V$ gives the converse of both statements. Area ratio and class are thus properties of the two lattices, and for given $n$ so is the coverage.

## Proof of the commensurability classes

An overlayer translation has the form $\mathbf mB=(\mathbf mG)A$. The rows of $A$ are linearly independent, so its coordinates $\mathbf mG$ in the substrate basis are unique. Hence

$$\mathbf mB\in L_a\iff \mathbf mG\ \text{is an integer row vector}. \tag{1}$$

**Integer $G$.** If $G$ is integer, $\mathbf mG$ is integer for every $\mathbf m$, and $L_b$ is contained in $L_a$. Conversely, if $L_b$ is contained in $L_a$, the choices $\mathbf m=(1,0)$ and $\mathbf m=(0,1)$ in (1) show that both rows of $G$ are integer.

**Rational $G$.** Let $q$ be a common denominator of the entries. Then $q\mathbf b_1$ and $q\mathbf b_2$ have integer coordinates in the substrate basis. They are linearly independent and belong to both lattices, so the common translations form a two-dimensional lattice.

**Converse.** Suppose that two linearly independent translations are common to both lattices. Collect their overlayer coordinates as the rows of an integer matrix $M$ and their substrate coordinates as the rows of an integer matrix $N$. Then $MG=N$. Independence gives $\det M\ne0$, hence

$$G=M^{-1}N .$$

The inverse of an integer matrix has rational entries, so $G$ is rational. A single irrational entry therefore excludes a two-dimensional common lattice.

**Two kinds of incommensurate layer.** For irrational $G$ the common translations may still form a one-dimensional row. An example is

$$G=\begin{pmatrix}\sqrt2&\sqrt3\\1-\sqrt2&1-\sqrt3\end{pmatrix},\qquad (1,1)\,G=(1,1).$$

Here $\mathbf b_1+\mathbf b_2=\mathbf a_1+\mathbf a_2$ is a common translation, although all four entries are irrational. For $G=\sqrt2\,\mathbb 1$, in contrast, $\mathbf mG=\sqrt2\,\mathbf m$ is integer for $\mathbf m=0$ alone, and no nonzero translation is shared.

**Coverage does not determine the class.** On a square substrate the matrices

$$\sqrt2\,\mathbb 1\qquad\text{and}\qquad\begin{pmatrix}1&1\\-1&1\end{pmatrix}$$

both have determinant 2 and give $\theta=n/2$. The first describes an incommensurate layer and the second a simple commensurate one. The two overlayer lattices differ by a rotation through $\pi/4$.

## Proof of the size of the common cell

Let $q$ be the least common denominator and $H=qG$. By (1), $\mathbf mB$ is a common translation if and only if

$$\mathbf mH\equiv(0,0)\pmod q . \tag{2}$$

The Smith normal form theorem for integer matrices supplies integer matrices $U,V$ of determinant $\pm1$ such that

$$UHV=\begin{pmatrix}s_1&0\\0&s_2\end{pmatrix},\qquad s_1s_2=|\det H| ,$$

up to signs that can be absorbed in $U$. Here $s_1$ and $s_2$ are positive integers, and $s_1$ is the greatest common divisor of the entries of $H$.

Put $\mathbf m=\mathbf m'U$. As $\mathbf m'$ runs over all integer rows, so does $\mathbf m$. Multiplication of (2) by $V$ from the right is reversible, because $V^{-1}$ is an integer matrix. Condition (2) thus separates into

$$m_1's_1\equiv0,\qquad m_2's_2\equiv0\pmod q .$$

If a prime divided both $q$ and $s_1$, it would divide $q$ and all entries of $H$. It could then be cancelled in $G=H/q$, contrary to the choice of $q$ as least. So $\gcd(q,s_1)=1$, and $m_1'$ must be a multiple of $q$. The second condition requires $m_2'$ to be a multiple of $q/\gcd(q,s_2)$. Out of all pairs $(m_1',m_2')$ one in

$$\nu_b=q\cdot\frac{q}{\gcd(q,s_2)}$$

is allowed, and this is the number of overlayer cells in the common cell. Since $s_1$ has no factor in common with $q$, $\gcd(q,s_2)=\gcd(q,s_1s_2)=\gcd(q,|\det H|)$, which gives the stated $\nu_b$.

The area of the common cell is $\nu_bA_b=\nu_b|\det G|A_a$. With $|\det G|=|\det H|/q^2$ the number of substrate cells becomes

$$\nu_a=\nu_b\,|\det G|=\frac{|\det H|}{\gcd(q,|\det H|)} .$$

For integer $G$ one has $q=1$, hence $\nu_b=1$ and $\nu_a=|\det G|$: the overlayer cell is itself the common cell. As a rational example take

$$G=\frac12\begin{pmatrix}3&1\\1&3\end{pmatrix},\qquad q=2,\qquad \det H=8 .$$

The common cell holds $\nu_b=2$ overlayer cells and $\nu_a=4$ substrate cells.

## Proof of the criterion for Wood notation

The symbol $(p\times r)R\varphi$ denotes a cell with the edge vectors

$$\mathbf c_1=p\,\mathcal R_\varphi\mathbf a_1,\qquad \mathbf c_2=r\,\mathcal R_\varphi\mathbf a_2,\qquad p,r>0, \tag{3}$$

where $\mathcal R_\varphi$ is the counterclockwise rotation through $\varphi$. Without a prefix the cell is primitive, $\mathbf b_i=\mathbf c_i$. With the prefix c it is centred, and a primitive basis is

$$\mathbf b_1=\tfrac12(\mathbf c_1+\mathbf c_2),\qquad \mathbf b_2=\tfrac12(-\mathbf c_1+\mathbf c_2). \tag{4}$$

**Necessity.** In (3) both vectors are turned through one angle and stretched by positive factors. Neither operation changes the angle between them, which remains $\gamma$.

**Sufficiency.** Let a primitive or centred cell have edge vectors that enclose the angle $\gamma$. Label them so that $\mathbf c_2$ lies counterclockwise from $\mathbf c_1$. Let $\varphi$ be the angle from $\mathbf a_1$ to $\mathbf c_1$, and set $p=|\mathbf c_1|/|\mathbf a_1|$ and $r=|\mathbf c_2|/|\mathbf a_2|$. The first equation of (3) then holds by construction. The vector $\mathcal R_\varphi\mathbf a_2$ lies at the angle $\gamma$ counterclockwise from $\mathbf c_1$, which is the direction of $\mathbf c_2$, so the second equation holds too.

**Determinant.** In matrix form (3) reads $C=DAR^{\mathsf T}$, where $C$ has the rows $\mathbf c_i$, $D=\mathrm{diag}(p,r)$, and $R$ is the rotation matrix acting on columns. The matrix that expresses $C$ through $A$ is $DAR^{\mathsf T}A^{-1}$, with determinant $pr$. Equation (4) adds a factor of determinant $\frac12$. Therefore

$$|\det G|=pr\ \text{(primitive)},\qquad |\det G|=\tfrac12pr\ \text{(centred)}. \tag{5}$$

**The criterion concerns the lattice, not one basis.** On a square substrate $\mathbf b_1=\mathbf a_1$, $\mathbf b_2=\mathbf a_1+\mathbf a_2$ enclose $\pi/4$, yet they span the $(1\times1)$ lattice.

**A lattice without a Wood symbol.** On a square substrate with side $a$ a Wood cell needs orthogonal edge vectors $\mathbf u,\mathbf v$. Measure lengths in units of $a$ and put $d=|\det G|$. The cell area is $|\mathbf u||\mathbf v|=kd$, with $k=1$ for a primitive and $k=2$ for a centred cell. If $\mathbf u$ is the shorter vector, or one of two equally long ones, then

$$|\mathbf u|^2\le kd,\qquad \mathbf v=\pm\frac{kd}{|\mathbf u|^2}(-u_y,u_x). \tag{6}$$

Take $\mathbf b_1=(2,1)$ and $\mathbf b_2=(0,3)$, so that $d=6$. The lattice vectors are $(2i,\,i+3j)$ with integers $i,j$. The nonzero ones with $|\mathbf u|^2\le12$ are $\pm(2,1)$, $\pm(2,-2)$ and $\pm(0,3)$. Equation (6) yields the following partners, up to sign:

- $\mathbf u=(2,1)$: $\mathbf v=\frac{6k}{5}(-1,2)$, which is not an integer vector for $k=1$ or $2$.
- $\mathbf u=(2,-2)$: $\mathbf v=\frac{3k}{2}(1,1)$, which is not an integer vector for $k=1$ and has an odd first component for $k=2$.
- $\mathbf u=(0,3)$: $\mathbf v=(-2k,0)$, which would require $i=-k$ and $3j=k$, impossible for $k=1$ or $2$.

None of these partners belongs to the lattice. The overlayer is simple commensurate and has no Wood symbol, while the matrix $G$ describes it.

## Illustration: c(4×2) on Si(100)

**Model.** The $(1\times1)$ lattice of the Si(100) surface is taken as square, with an assumed side $a=$ 0.38 nm and one top-layer atom per cell. The reconstruction is assumed to keep all top-layer atoms and to join them in pairs, called dimers.

**Matrix.** The symbol c(4×2) means $\mathbf c_1=4\mathbf a_1$, $\mathbf c_2=2\mathbf a_2$ and $\varphi=0$. Equation (4) gives

$$\mathbf b_1=2\mathbf a_1+\mathbf a_2,\qquad \mathbf b_2=-2\mathbf a_1+\mathbf a_2,\qquad G=\begin{pmatrix}2&1\\-2&1\end{pmatrix}.$$

**Area.** The determinant is $2\cdot1-1\cdot(-2)=4$, in agreement with $\frac12\cdot4\cdot2$ from (5). The primitive cell has the area $4a^2=$ 0.578 nm², and the centred cell has twice this area, 1.16 nm².

**Class.** All entries of $G$ are integers, so the reconstruction is simple commensurate. Its primitive cell covers four $(1\times1)$ cells.

**Coverage.** Keeping all atoms means $\theta=1$ for atoms, hence $n=\theta|\det G|=4$ atoms per primitive cell. These form 2 dimers, and the dimer coverage is $\theta=2/4=1/2$. The areal density of dimers in the model is

$$\frac{n}{A_b}=\frac{2}{4a^2}= $$

3.46 × 10¹⁴ cm⁻².

**Why the symbol needs the prefix c.** Both primitive vectors have the length $\sqrt5\,a=$ 0.850 nm. Their scalar product is $(-4+1)a^2=-3a^2$, so $\cos\angle(\mathbf b_1,\mathbf b_2)=-3/5$ and the angle is 126.9°, not a right angle.

No other primitive basis is rectangular either. The lattice vectors in units of $a$ are $(2i,y)$ with $i+y$ even. For $k=1$ and $d=4$, (6) requires $|\mathbf u|^2\le4$, which leaves $\mathbf u=\pm(0,2)$. Its partner would be $\mathbf v=\pm(2,0)$, with $i=\pm1$ and $y=0$; here $i+y$ is odd, so $\mathbf v$ is not a lattice vector. The right angle of the substrate is preserved by the centred cell with edges $4\mathbf a_1$ and $2\mathbf a_2$, and this cell supplies the symbol c(4×2).